# Sinc-DVR levels and tunnelling splitting in an asymmetric proton well: a numerical check

```python
"""
Result under test: a sinc discrete-variable representation (DVR) gives the
levels of a proton in V(x) = B((x/a)^2-1)^2 + eps*x/(2a), with a spacing error
whose amplitude over shifts of the grid is about
    A = (hbar*omega/pi) exp(-2 int_0^K |Im x(k)| dk),  K = pi/h,
and the tunnelling splitting Delta follows approximately, at small bias eps (0.2% high
at 10 meV, 4% high at 50 meV, and worse beyond), from
    Delta = 2 G |x01| / sqrt((x11-x00)^2 + 4 x01^2),   G = E1 - E0.
Symbols: B barrier (eV), a half the well separation (nm), eps bias (eV),
h grid spacing (nm), C = hbar^2/(2m) (eV nm^2), x(k) solves V(x) = E - C k^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh, expm

# ---------- inputs (rough values for a proton between two oxygens in SiO2) ----
B = 0.5                # barrier, eV
a = 0.04               # half the well separation, nm
site_bias = 0.050      # site asymmetry, eV
field = 5.0            # opposing oxide field, MV/cm
breakdown = 10.0       # rough breakdown field, MV/cm
temperature = 300.0    # K
relaxation = 0.2       # lattice relaxation energy, eV
phonon = 0.05          # lattice quantum, eV
permittivity = 3.9     # static relative permittivity of the oxide
V_PER_NM = 0.1         # 1 MV/cm in V/nm

C = const.hbar**2 / (2 * const.m_p) / const.e * 1e18
kT = const.k * temperature / const.e
eps = site_bias - field * V_PER_NM * 2 * a
hw = np.sqrt(2 * C * 8 * B) / a


def potential(x, bias, barrier=B, half=a):
    return barrier * ((x / half)**2 - 1)**2 + bias * x / (2 * half)


def dvr(h, box, bias, shift=0.0, barrier=B, half=a, kin=C):
    """Levels, eigenvectors and nodes of the sinc DVR."""
    n = int(round(box / h))
    j = np.arange(-n, n + 1)
    x = h * j + shift
    d = j[:, None] - j[None, :]
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    t = np.where(d == 0, np.pi**2 / 3, 2 * sign / safe**2) * kin / h**2
    levels, vec = eigh(t + np.diag(potential(x, bias, barrier, half)))
    return levels, vec, x


def gap_and_splitting(solution):
    """Gap G, and Delta from the matrix elements of x in the lowest pair."""
    levels, vec, x = solution
    g = levels[1] - levels[0]
    m = vec[:, :2].T @ (x[:, None] * vec[:, :2])
    off = 2 * abs(m[0, 1])
    return g, g * off / np.hypot(m[1, 1] - m[0, 0], off)


def oscillator_levels(bias, size=110):
    """Independent reference: oscillator basis, exact polynomial elements."""
    pad = size + 8
    low = np.diag(np.sqrt(np.arange(1.0, pad)), 1)
    length = np.sqrt(2 * C / hw)
    x = length * (low + low.T) / np.sqrt(2)
    p2 = -(low - low.T) @ (low - low.T) / (2 * length**2)
    x2 = x @ x
    ham = (C * p2 + B * (x2 @ x2 / a**4 - 2 * x2 / a**2 + np.eye(pad))
           + bias * x / (2 * a))
    return eigh(ham[:size, :size], eigvals_only=True)


# ---------- kinetic matrix against derivatives of sinc at the nodes ----------
for n in (0, 1, 2, 5):
    curvature = -float(mp.diff(mp.sincpi, n, 2))
    element = np.pi**2 / 3 if n == 0 else 2 * (-1)**n / n**2
    assert abs(curvature - element) < 1e-7

# ---------- converged levels against the oscillator basis --------------------
H, BOX = 0.004, 0.10
best = dvr(H, BOX, eps)
sym = dvr(H, BOX, 0.0)
ref = oscillator_levels(eps)
ref_sym = oscillator_levels(0.0)
assert np.max(abs(best[0][:4] - ref[:4])) < 1e-10
assert np.max(abs(sym[0][:4] - ref_sym[:4])) < 1e-10
gap, delta_biased = gap_and_splitting(best)
delta = sym[0][1] - sym[0][0]

print(f"hbar^2/2m = {C:.5e} eV nm^2; well quantum hbar*omega = {hw:.4f} eV")
print(f"barrier {B} eV, separation {2*a} nm, site bias {site_bias*1e3:.0f} meV")
print(f"field {field} MV/cm, remaining bias eps = {eps*1e3:.3f} meV")
print("levels E0..E3 (eV):", " ".join(f"{e:.6f}" for e in best[0][:4]))
print("symmetric E0..E3 (eV):", " ".join(f"{e:.6f}" for e in sym[0][:4]))
print(f"largest DVR-oscillator difference (rounding level) = "
      f"{np.max(abs(best[0][:4]-ref[:4])):.1e} eV")
print(f"gap G at bias = {gap*1e3:.5f} meV = {gap/const.value('Hartree energy in eV'):.4e} hartree")
print(f"splitting Delta at resonance = {delta*1e3:.6f} meV = "
      f"{delta/const.value('Hartree energy in eV'):.4e} hartree")
print(f"Delta extracted at bias = {delta_biased*1e3:.6f} meV")

# ---------- two-state formulas ------------------------------------------------
x01 = abs(sym[1][:, 0] @ (sym[2] * sym[1][:, 1]))
print(f"x01 of symmetric pair = {x01:.6f} nm, x01/a = {x01/a:.5f}")
print("bias meV | G meV | two-state G meV | extracted Delta meV")
for b in (0.001, 0.010, 0.025, 0.050):
    g, d = gap_and_splitting(dvr(H, BOX, b))
    two = np.hypot(delta, b * x01 / a)
    print(f"  {b*1e3:5.1f}  {g*1e3:9.5f}  {two*1e3:9.5f}  {d*1e3:8.5f}")
    if b <= 0.010:
        assert abs(g / two - 1) < 0.01 and abs(d / delta - 1) < 0.03

# ---------- convergence with spacing, centred grid ---------------------------
print("h nm | E0 error meV | G error meV | extracted-Delta error meV")
for h in (0.016, 0.013, 0.010, 0.008, 0.006, 0.005):
    s = dvr(h, BOX, eps)
    g, d = gap_and_splitting(s)
    print(f"  {h:.3f}  {(s[0][0]-ref[0])*1e3: .2e}  {(g-gap)*1e3: .2e}"
          f"  {(d-delta_biased)*1e3: .2e}")
assert abs(d / delta_biased - 1) < 1e-7
wide = gap_and_splitting(dvr(H, 0.12, eps))[1]
moved = gap_and_splitting(dvr(H, BOX, eps, shift=0.3 * H))[1]
assert abs(wide / delta_biased - 1) < 1e-7
assert abs(moved / delta_biased - 1) < 1e-7
print(f"relative change of Delta (rounding noise): wider box {abs(wide/delta_biased-1):.1e}, "
      f"shifted grid {abs(moved/delta_biased-1):.1e}")


# ---------- spacing error law -------------------------------------------------
def predicted_error(h, energy):
    k = np.linspace(0, np.pi / h, 1501)
    decay = []
    for q in k:
        u = np.roots([B, 0, -2 * B, eps / 2, B - energy + C * q * q])
        decay.append(a * np.max(abs(u[u.real < 0].imag)))
    decay = np.array(decay)
    area = np.sum((decay[1:] + decay[:-1]) / 2) * (k[1] - k[0])
    return hw / np.pi * np.exp(-2 * area)


print("h nm | C K^2 eV | largest |E0 error| over shifts eV | predicted eV")
for h in (0.012, 0.010, 0.009, 0.008, 0.007):
    errors = np.array([dvr(h, BOX, eps, shift=h * i / 8)[0][0] - ref[0]
                       for i in range(8)])
    law = predicted_error(h, ref[0])
    print(f"  {h:.3f}  {C*(np.pi/h)**2:6.3f}  {max(abs(errors)):.3e}  {law:.3e}")
    # semiclassical prefactor: agreement within a factor of two is claimed
    assert 0.5 < max(abs(errors)) / law < 2.0
    assert errors.min() < 0 < errors.max()      # not variational in h

# ---------- box error of a single level has one sign -------------------------------------------
boxes = (0.048, 0.056, 0.064, 0.072, 0.080)
rise = [dvr(H, box, eps)[0][0] - ref[0] for box in boxes]
print("half-box nm: E0 error eV ->",
      ", ".join(f"{b:.3f}: {r:.1e}" for b, r in zip(boxes, rise)))
assert all(r1 >= r2 - 1e-12 for r1, r2 in zip(rise, rise[1:]))
assert rise[0] > 1e-6 and min(rise) > -1e-11

# ---------- spurious bias of a shifted coarse grid, symmetric well -----------
print("symmetric well: h nm | gap centred meV | gap shifted by h/4 meV")
false_gaps = []
for h in (0.014, 0.013, 0.012, 0.008):
    centred = dvr(h, BOX, 0.0)[0]
    shifted = dvr(h, BOX, 0.0, shift=h / 4)[0]
    false_gaps.append(shifted[1] - shifted[0])
    print(f"  {h:.3f}  {(centred[1]-centred[0])*1e3:.5f}"
          f"  {false_gaps[-1]*1e3:.5f}")
assert max(false_gaps[:3]) > 1.5 * delta
assert abs(false_gaps[3] / delta - 1) < 1e-2

# ---------- field scale and neglected effects --------------------------------
resonance = site_bias / (2 * a) / V_PER_NM
width = delta / (2 * x01) / V_PER_NM
print(f"resonance field for unit charge = {resonance:.3f} MV/cm, bias = Delta within "
      f"{width:.4f} MV/cm; resonance/breakdown = {resonance/breakdown:.3f}")
weights = np.exp(-(best[0] - best[0][0]) / kT)
weights /= weights.sum()
print(f"kT = {kT*1e3:.2f} meV; populations: E0 {weights[0]:.4f}, "
      f"E1 {weights[1]:.4f}, higher {weights[2:].sum():.2e}")


def resonant_gap(**change):
    e = dvr(H, 0.12, 0.0, **change)[0]
    return e[1] - e[0]


oxygen = 15.999 * const.atomic_mass
recoil = resonant_gap(kin=C * (1 + const.m_p / (2 * oxygen)))
higher = resonant_gap(barrier=B + 0.05)
longer = resonant_gap(half=a + 0.005)
print(f"Delta with oxygen recoil = {recoil*1e3:.4f} meV")
print(f"Delta with barrier +0.05 eV = {higher*1e3:.4f} meV")
print(f"Delta with separation +0.01 nm = {longer*1e3:.4f} meV")
assert recoil > delta > higher and longer < delta
lorentz = (permittivity + 2) / 3
local_bias = site_bias - lorentz * field * V_PER_NM * 2 * a
local_gap = gap_and_splitting(dvr(H, BOX, local_bias))[0]
print(f"Lorentz factor {lorentz:.3f}: bias {local_bias*1e3:.2f} meV, "
      f"G {local_gap*1e3:.3f} meV")

# lattice mode: thermal mean of the displacement operator, and bias spread
huang_rhys = relaxation / phonon
coth = 1 / np.tanh(phonon / (2 * kT))
dressing = np.exp(-huang_rhys / 2 * coth)
spread = np.sqrt(relaxation * phonon * coth)
lower = np.diag(np.sqrt(np.arange(1.0, 120)), 1)
occupation = np.exp(-phonon * np.arange(120) / kT)
occupation /= occupation.sum()
displacement = expm(np.sqrt(huang_rhys) * (lower.T - lower))
bias_operator = np.sqrt(huang_rhys) * phonon * (lower + lower.T)
assert abs(occupation @ np.diag(displacement) - dressing) < 1e-8
variance = occupation @ np.diag(bias_operator @ bias_operator)
assert abs(np.sqrt(variance) - spread) < 1e-8
print(f"lattice: relaxation {relaxation} eV, quantum {phonon} eV, "
      f"ratio {huang_rhys:.2f}")
print(f"thermal mean lattice factor on the tunnelling element = {dressing:.4f}, times Delta = "
      f"{dressing*delta*1e3:.4f} meV")
print(f"thermal spread of the bias = {spread*1e3:.1f} meV")

print("all assertions hold")
```

Printed output:

```
hbar^2/2m = 2.07498e-05 eV nm^2; well quantum hbar*omega = 0.3221 eV
barrier 0.5 eV, separation 0.08 nm, site bias 50 meV
field 5.0 MV/cm, remaining bias eps = 10.000 meV
levels E0..E3 (eV): 0.149146 0.158461 0.410295 0.435927
symmetric E0..E3 (eV): 0.153525 0.154090 0.410796 0.435454
largest DVR-oscillator difference (rounding level) = 1.3e-15 eV
gap G at bias = 9.31518 meV = 3.4233e-04 hartree
splitting Delta at resonance = 0.564713 meV = 2.0753e-05 hartree
Delta extracted at bias = 0.565567 meV
x01 of symmetric pair = 0.037192 nm, x01/a = 0.92981
bias meV | G meV | two-state G meV | extracted Delta meV
    1.0    1.08786    1.08787   0.56472
   10.0    9.31518    9.31525   0.56557
   25.0   23.25171   23.25216   0.57009
   50.0   46.49118   46.49404   0.58665
h nm | E0 error meV | G error meV | extracted-Delta error meV
  0.016   5.19e+00  -3.48e-02  -9.21e-02
  0.013  -2.49e-01  -2.73e-02  -6.78e-02
  0.010   6.78e-03  -7.62e-04  -6.54e-04
  0.008   3.93e-05   1.13e-06  -5.48e-07
  0.006  -1.69e-09   6.38e-11  -5.39e-11
  0.005   2.11e-12  -1.39e-12  -1.31e-13
relative change of Delta (rounding noise): wider box 3.7e-12, shifted grid 2.0e-13
h nm | C K^2 eV | largest |E0 error| over shifts eV | predicted eV
  0.012   1.422  3.014e-04  2.729e-04
  0.010   2.048  1.422e-05  1.351e-05
  0.009   2.528  1.490e-06  1.434e-06
  0.008   3.200  7.084e-08  6.788e-08
  0.007   4.179  9.643e-10  9.252e-10
half-box nm: E0 error eV -> 0.048: 4.9e-02, 0.056: 6.6e-03, 0.064: 2.1e-04, 0.072: 1.1e-06, 0.080: 8.2e-10
symmetric well: h nm | gap centred meV | gap shifted by h/4 meV
  0.014  0.43950  1.14542
  0.013  0.49693  1.61796
  0.012  0.55866  0.56959
  0.008  0.56471  0.56471
resonance field for unit charge = 6.250 MV/cm, bias = Delta within 0.0759 MV/cm; resonance/breakdown = 0.625
kT = 25.85 meV; populations: E0 0.5891, E1 0.4109, higher 3.31e-05
Delta with oxygen recoil = 0.6446 meV
Delta with barrier +0.05 eV = 0.4081 meV
Delta with separation +0.01 nm = 0.1927 meV
Lorentz factor 1.967: bias -28.67 meV, G 26.660 meV
lattice: relaxation 0.2 eV, quantum 0.05 eV, ratio 4.00
thermal mean lattice factor on the tunnelling element = 0.0688, times Delta = 0.0389 meV
thermal spread of the bias = 115.7 meV
all assertions hold
```
